\section{A well-stirred polysilicon film as a finite dopant source}

A polysilicon film of thickness $d$ lies on monocrystalline silicon that fills $x>0$, with $x$ measured from the interface into the crystal. The dopant concentration in the crystal is $C(x,t)$. The following premises hold throughout.
\begin{itemize}
\item The film is well stirred: at each time its dopant concentration has one value $C_p(t)$, with $C_p(0)=C_0$.
\item The crystal is initially free of this dopant, and $C\to0$ as $x\to\infty$.
\item The diffusivity $D$ in the crystal and the segregation ratio $m=C(0,t)/C_p(t)$ are positive constants for $t>0$.
\item The thickness $d$ is constant, and no dopant leaves through the outer surface of the film.
\end{itemize}
The complementary error function is $\operatorname{erfc}z=(2/\sqrt\pi)\int_z^\infty e^{-y^2}\,dy$.

\subsection*{Problem 1. The boundary condition of a finite source}

Derive the equation that links the film to the crystal, and find the dimensionless group that measures the depletion of the film.

\paragraph{Solution.} The flux into the crystal is $-D\,\partial C/\partial x$ at $x=0$. Per unit area the film holds $d\,C_p$, and it loses what the crystal gains:
\begin{equation}
d\,\frac{dC_p}{dt}=D\left.\frac{\partial C}{\partial x}\right|_{x=0},\qquad C(0,t)=m\,C_p(t).
\label{eq:balance}
\end{equation}
In the crystal, Fick's second law with constant $D$ reads
\begin{equation}
\frac{\partial C}{\partial t}=D\,\frac{\partial^2C}{\partial x^2}.
\label{eq:fick}
\end{equation}
During a time $t$ the diffusion length is of order $\sqrt{Dt}$, so a crystal with surface concentration $mC_p$ takes up a dose of order $mC_p\sqrt{Dt}$. Its ratio to the film content $d\,C_p$ is
\begin{equation}
u=\frac{m\sqrt{Dt}}{d}=a\sqrt t,\qquad a=\frac{m\sqrt D}{d}.
\label{eq:u}
\end{equation}

\subsection*{Problem 2. The transformed solution}

Solve the coupled equations with the Laplace transform $\hat f(s)=\int_0^\infty e^{-st}f(t)\,dt$, $s>0$.

\paragraph{Solution.} Since $C(x,0)=0$ for $x>0$, Eq.~\eqref{eq:fick} becomes $s\hat C=D\,\partial^2\hat C/\partial x^2$. The solution that vanishes at large $x$ and satisfies the segregation condition is
\begin{equation}
\hat C(x,s)=m\,\hat C_p(s)\,e^{-x\sqrt{s/D}} .
\end{equation}
Its slope at the interface is $-m\hat C_p\sqrt{s/D}$. The transform of the balance \eqref{eq:balance} is therefore
\begin{equation}
d\,(s\hat C_p-C_0)=-m\sqrt{Ds}\;\hat C_p .
\end{equation}
Division by $d$ and use of $a$ from Eq.~\eqref{eq:u} give
\begin{equation}
\hat C_p=\frac{C_0}{\sqrt s\,(\sqrt s+a)},\qquad
\hat C=\frac{mC_0\,e^{-k\sqrt s}}{\sqrt s\,(\sqrt s+a)},\qquad k=\frac{x}{\sqrt D}.
\label{eq:transforms}
\end{equation}

\subsection*{Problem 3. Back to time}

Invert Eq.~\eqref{eq:transforms}, given the standard transform pair
\begin{equation}
\int_0^\infty e^{-st}\,\frac{e^{-p^2/4t}}{\sqrt{\pi t}}\,dt=\frac{e^{-p\sqrt s}}{\sqrt s},\qquad p\ge0 .
\label{eq:pair}
\end{equation}

\paragraph{Solution.} The factor $1/(\sqrt s+a)$ equals $\int_0^\infty e^{-(\sqrt s+a)q}\,dq$. Hence
\begin{equation}
\frac{e^{-k\sqrt s}}{\sqrt s\,(\sqrt s+a)}=\int_0^\infty e^{-aq}\,\frac{e^{-(k+q)\sqrt s}}{\sqrt s}\,dq .
\end{equation}
All integrands are positive, so the order of the $q$ and $t$ integrations may be exchanged. With Eq.~\eqref{eq:pair} at $p=k+q$, the inverse transform is
\begin{equation}
g(k,t)=\int_0^\infty e^{-aq}\,\frac{e^{-(k+q)^2/4t}}{\sqrt{\pi t}}\,dq
=\frac{e^{ak}}{\sqrt{\pi t}}\int_k^\infty e^{-ap-p^2/4t}\,dp .
\end{equation}
The exponent is completed to a square,
\begin{equation}
ap+\frac{p^2}{4t}=\left(\frac{p}{2\sqrt t}+a\sqrt t\right)^2-a^2t ,
\end{equation}
and the bracket is taken as the new variable $y$, with $dp=2\sqrt t\,dy$. This gives
\begin{equation}
g(k,t)=e^{ak+a^2t}\operatorname{erfc}\!\left(\frac{k}{2\sqrt t}+a\sqrt t\right).
\end{equation}
At $k=0$ the film concentration follows:
\begin{equation}
C_p(t)=C_0\,e^{a^2t}\operatorname{erfc}(a\sqrt t).
\label{eq:film}
\end{equation}
For $k=x/\sqrt D$ one has $ak=mx/d$, and the profile in the crystal is
\begin{equation}
C(x,t)=mC_0\exp\!\left(\frac{mx}{d}+a^2t\right)\operatorname{erfc}\!\left(\frac{x}{2\sqrt{Dt}}+a\sqrt t\right).
\label{eq:profile}
\end{equation}

\subsection*{Problem 4. One function for film, profile and dose}

Express the results through $w(z)=e^{z^2}\operatorname{erfc}z$ and the scaled depth $\xi=x/(2\sqrt{Dt})$. Find the dose $Q(t)$ that has entered the crystal.

\paragraph{Solution.} Since $mx/d=2u\xi$, the exponent in Eq.~\eqref{eq:profile} is $2u\xi+u^2=(\xi+u)^2-\xi^2$. Therefore
\begin{equation}
C_p=C_0\,w(u),\qquad C(x,t)=mC_0\,e^{-\xi^2}\,w(\xi+u).
\label{eq:scaled}
\end{equation}
The dose is what the film has lost. With the initial film content $Q_0=C_0d$,
\begin{equation}
Q(t)=\int_0^\infty C\,dx=d\,(C_0-C_p)=Q_0\,[1-w(u)].
\label{eq:dose}
\end{equation}

\subsection*{Problem 5. From erfc to Gaussian}

Bound $w$ for small and large argument, obtain the two limiting profiles, and define a time that separates them.

\paragraph{Solution.} The substitution $y=z+v$ in the definition of $\operatorname{erfc}$ gives
\begin{equation}
w(z)=\frac{2}{\sqrt\pi}\int_0^\infty e^{-v^2-2zv}\,dv ,
\label{eq:w}
\end{equation}
so $w$ decreases with $z$, from $w(0)=1$. For $z\ge0$ the inequalities $1-2zv\le e^{-2zv}\le1-2zv+2z^2v^2$ lead to
\begin{equation}
1-\frac{2z}{\sqrt\pi}\le w(z)\le1-\frac{2z}{\sqrt\pi}+z^2 .
\label{eq:small}
\end{equation}
For $z>0$ the inequalities $1-v^2\le e^{-v^2}\le1$ lead to
\begin{equation}
\frac{1}{\sqrt\pi\,z}\left(1-\frac{1}{2z^2}\right)\le w(z)\le\frac{1}{\sqrt\pi\,z}.
\label{eq:large}
\end{equation}

\emph{Early limit.} As $u\to0$ at fixed $\xi$, $w(\xi+u)\to w(\xi)$, and Eq.~\eqref{eq:scaled} becomes the profile of a constant source,
\begin{equation}
C\to mC_0\operatorname{erfc}\frac{x}{2\sqrt{Dt}} .
\label{eq:early}
\end{equation}
Its dose is $Q_{\rm c}=2mC_0\sqrt{Dt/\pi}=2uQ_0/\sqrt\pi$. Equations~\eqref{eq:dose} and \eqref{eq:small} enclose the dose of the finite source:
\begin{equation}
Q_{\rm c}\left(1-\frac{\sqrt\pi}{2}\,u\right)\le Q\le Q_{\rm c}.
\label{eq:enclose}
\end{equation}

\emph{Late limit.} As $u\to\infty$ at fixed $\xi$, Eq.~\eqref{eq:large} gives $\sqrt\pi\,u\,w(\xi+u)\to1$. Since $mC_0/(\sqrt\pi\,u)=Q_0/\sqrt{\pi Dt}$, the profile becomes the Gaussian of a fixed dose $Q_0$,
\begin{equation}
C\to\frac{Q_0}{\sqrt{\pi Dt}}\exp\!\left(-\frac{x^2}{4Dt}\right).
\label{eq:late}
\end{equation}

\emph{Crossover.} Because $w(\xi+u)\le w(\xi)$ and $w(\xi+u)\le1/(\sqrt\pi\,u)$, the profile lies on or below both limiting forms at every depth. Their surface concentrations are equal when $u=1/\sqrt\pi$, that is, at
\begin{equation}
t_{\rm x}=\frac{d^2}{\pi m^2D}.
\label{eq:tx}
\end{equation}
The table lists the surface concentration $mC_0w(u)$ divided by the surface value of each limiting form.

\begin{center}
\begin{tabular}{ccc}
\hline
$u$ & relative to constant source, $w(u)$ & relative to Gaussian, $\sqrt\pi\,u\,w(u)$\\
\hline
0.1 & 0.896 & 0.159\\
1 & 0.428 & 0.758\\
10 & 0.0561 & 0.995\\
\hline
\end{tabular}
\end{center}

\subsection*{Problem 6. An arsenic-doped polysilicon emitter}

A polysilicon emitter film 200 nm thick, doped with arsenic, is annealed at 950 $^\circ$C for 1800 s. The model uses an assumed diffusivity $D$ of 3 × 10⁻¹⁵ $\mathrm{cm^2\,s^{-1}}$, an assumed segregation ratio $m$ of 0.5 and an assumed initial film concentration $C_0$ of 2 × 10²⁰ $\mathrm{cm^{-3}}$. The base is given an assumed uniform acceptor concentration $C_B$ of 10¹⁸ $\mathrm{cm^{-3}}$. The temperature enters through the values of $D$ and $m$. Find (a) the regime, (b) the surface concentration and the dose in the crystal, and (c) the depth $x_j$ at which the arsenic concentration equals $C_B$.

\paragraph{Solution.} (a) The length $\sqrt{Dt}$ is 23.2 nm, and Eq.~\eqref{eq:u} gives $u$ = 0.0581. The crossover time \eqref{eq:tx} is 1.70 × 10⁵ s. The anneal lasts less than one fiftieth of it, so the model emitter is on the erfc side of the crossover.

(b) From Eq.~\eqref{eq:film} the film keeps the fraction $w(u)$ = 0.938 of its arsenic. The surface concentration in the crystal is $mC_0w(u)$ = 9.38 × 10¹⁹ $\mathrm{cm^{-3}}$. The initial film content $Q_0$ is 4.00 × 10¹⁵ $\mathrm{cm^{-2}}$, of which Eq.~\eqref{eq:dose} places $Q$ = 2.49 × 10¹⁴ $\mathrm{cm^{-2}}$ in the crystal. The constant-source dose $Q_{\rm c}$ is 2.62 × 10¹⁴ $\mathrm{cm^{-2}}$, in agreement with the upper bound in Eq.~\eqref{eq:enclose}.

The Gaussian \eqref{eq:late}, evaluated at the same time, would give a surface concentration of 9.71 × 10²⁰ $\mathrm{cm^{-3}}$. This exceeds even the initial concentration of the film, so the fixed-dose form cannot describe this anneal.

(c) With $\xi_j=x_j/(2\sqrt{Dt})$, Eq.~\eqref{eq:profile} requires
\begin{equation}
e^{2u\xi_j+u^2}\operatorname{erfc}(\xi_j+u)=\frac{C_B}{mC_0}.
\end{equation}
By Eq.~\eqref{eq:scaled} the left side is a product of two decreasing functions of $\xi_j$, so there is at most one root. It is $\xi_j$ = 1.82, which gives $x_j$ = 84.36 nm. The constant-source profile \eqref{eq:early} reaches $C_B$ at 84.65 nm, which is deeper because that profile lies above the finite-source one.

The upper bound $Q_{\rm c}$ does not contain $d$. At the same $C_0$, $m$, $D$ and $t$, a thicker well-stirred film can therefore raise the dose in the crystal by at most 5.2 \%.